Defect Luminescence with Many Phonon Modes from a Time-Domain Generating Function, part 2

A point defect in a crystal emits a photon of energy E in passing from an excited electronic state e to the ground state g. The equilibrium positions of the atoms differ in the two states, so the spectrum can contain a sharp zero-phonon line, at photon energy E_ZPL, and a broad sideband. The energy left in the lattice is x = E_ZPL − E. Photons per unit energy follow E³A, and photons per unit wavelength follow E⁵A. The vibrational line shape A(x) has unit integral and is related to the generating function G(t) by

A(x) = (1/2πħ) ∫ dt e^{ixt/ħ} G(t),

G(t) = ∫ dx A(x) e^{−ixt/ħ}.

The model assumes that electronic and vibrational motion separate, that neither electronic state is degenerate, that both energy surfaces are harmonic with the same force constants, and that the transition dipole d is constant. The lattice is in thermal equilibrium at temperature T in state e before emission.

Mode k has angular frequency ω_k and lowering operators b_k and a_k about the minima of e and g, with a_k = b_k + α_k. Its mass-weighted displacement between the minima is ΔQ_k, and its dimensionless Huang–Rhys factor is

S_k = α_k² = ω_k ΔQ_k²/(2ħ).

The sum Σ_k S_kħω_k is the relaxation energy on the ground surface. The lowest vibrational states of e and g are |0_e⟩ and |0_g⟩, and m labels the vibrational levels of e. Each mode contributes to G(t) the factor

exp{S_k[(n_k + 1)(e^{−iω_k t} − 1) + n_k(e^{iω_k t} − 1)]}.

Here n_k = n(ħω_k) is the thermal occupation, with n(ε) = 1/(e^{ε/kT} − 1); in kT, k is Boltzmann's constant. For a single mode the label is dropped and the occupation is written n̄.

### (e) A continuous phonon spectrum

Write G for a continuum of modes. Find the weight of the zero-phonon line and the condition under which such a line exists.

**Solution.** Define the electron-phonon spectral density

S(ε) = Σ_k S_k δ(ε − ħω_k).

It has the unit of inverse energy. In a large crystal the band modes merge into a smooth function, and this case is assumed below. A true local mode, outside the phonon bands or in a gap, keeps a finite S_k however large the crystal is and remains a delta peak. The integral of S(ε) over all energies is the total Huang–Rhys factor S_tot. Multiplying the mode factors adds their exponents, so

G(t) = exp[φ(t) − Λ],

φ(t) = ∫dε S(ε)[(n(ε) + 1)e^{−iεt/ħ} + n(ε)e^{iεt/ħ}],

Λ = φ(0) = ∫dε S(ε)[2n(ε) + 1].

The electronic transition enters through S(ε) alone, and the temperature enters through n(ε).

Suppose that Λ is finite. At long times the phase factors in φ oscillate rapidly with ε. For a piecewise smooth integrand, one integration by parts shows that φ falls at least as fast as 1/t. An integrable singularity at low energy can make the decay slower, but φ still tends to zero. Thus G tends to the constant e^{−Λ}. Separate this constant:

G(t) = e^{−Λ} + e^{−Λ}[e^{φ(t)} − 1].

The first term transforms into e^{−Λ}δ(x), the zero-phonon line. The second decays and gives the continuous sideband. Its expansion in powers φ^p/p! arranges the sideband by the number p of quanta created or removed.

If S(ε) varies as ε^s at low energy, the condition on Λ is s > −1 at zero temperature. At finite temperature n(ε) approaches kT/ε, so the condition becomes s > 0. When it fails, Λ is infinite and no zero-phonon line of finite weight remains. A sharp local mode does not dephase. Its factor in G stays periodic, and at finite temperature the time average of that factor is exp[−S(2n̄ + 1)] times the modified Bessel function I₀(2S√(n̄(n̄ + 1))), which is larger than 1, so the weight at x = 0 then exceeds e^{−Λ}. A finite set of modes has no true long-time limit, because its phases can come together again. This matters in part (g).

### (f) Moments and detailed balance

Find the mean, the variance and the third cumulant of x, and relate A(−x) to A(x).

**Solution.** Since G(t) is the average of e^{−ixt/ħ}, its logarithm generates the cumulants κ_j:

ln G(t) = Σ_j κ_j(−it/ħ)^j/j!.

Expanding the exponentials in φ(t) − Λ gives

κ_j = ∫dε S(ε)ε^j[n(ε) + 1 + (−1)^j n(ε)].

The first three are

κ₁ = ∫S ε dε, κ₂ = ∫S ε²(2n + 1)dε, κ₃ = ∫S ε³dε.

The mean κ₁ is the relaxation energy and does not depend on temperature, since thermal creation and removal cancel in it. They add in the variance κ₂, so heating broadens the spectrum. If G has decayed before the third-order term matters, A is close to a Gaussian with this mean and variance. A visible zero-phonon line shows that G has not decayed in this way.

The cumulants also give the average of E³ needed to normalise the photon spectrum. With mean photon energy E_m = E_ZPL − κ₁ and δx = x − κ₁,

⟨E³⟩ = ⟨(E_m − δx)³⟩ = E_m³ + 3E_mκ₂ − κ₃,

because ⟨δx⟩ = 0. The zero-phonon share of the emitted photons is therefore

e^{−Λ} E_ZPL³/⟨E³⟩.

It exceeds e^{−Λ} when ⟨E³⟩ is smaller than E_ZPL³, as in the example below.

For detailed balance, write φ(t) as the transform of a function F(y), with F(y) = S(y)[n(y) + 1] for y > 0 and F(y) = S(|y|)n(|y|) for y < 0. Since n/(n + 1) = e^{−ε/kT},

F(−y) = e^{−y/kT}F(y).

The term φ^p gives a p-fold convolution of F. In it the energies y₁ to y_p add up to x, so the exponential factors multiply to e^{−x/kT}. Every order obeys the same relation, and thus

A(−x) = e^{−x/kT}A(x).

This holds before any instrumental or inhomogeneous broadening is added.

### (g) Numerical evaluation

The lines are broadened by a Gaussian of standard deviation σ. Give a discrete recipe for the spectrum, state what limits the spacing of the modes, and compare its size with a list of final states.

**Solution.** Convolution in energy is multiplication in time, so G(t) is replaced by

G(t) exp[−σ²t²/(2ħ²)].

Choose an energy step Δ and N time samples t_k = 2πħk/(NΔ), with k running over positive and negative integers. Since dt/(2πħ) becomes 1/(NΔ), the line shape at x_j = jΔ is

A_j = (1/NΔ) Σ_k G(t_k) exp[−σ²t_k²/(2ħ²)] e^{2πijk/N}.

A fast Fourier transform evaluates this sum. The energy range NΔ must hold the whole spectrum, since anything outside is folded back. The longest time is πħ/Δ, where the damping factor must be negligible. For Δ = 0.25 meV and σ = 1 meV that factor is exp(−8π²), about 10⁻³⁴.

The density S(ε) is represented by modes at the midpoints of intervals of width δ. At t = 2πħ/δ every mode has the phase factor −1, and at twice that time every factor is +1 and G returns to 1. These recurrences belong to the discrete set and not to the continuum. They are harmless if the damping has already removed them, which requires δ to be small enough compared with σ.

The example in part (h) uses N = 8192 and δ = 0.5 meV, which gives 196 modes with nonzero coupling. The number of phase factors is about 8192 × 196 = 1.6 million. For a list of final states at zero temperature, first ask how many quanta are needed. The total number of quanta is a sum of independent Poisson numbers, so it is Poisson distributed with mean S_tot. For S_tot = 2.5, the probability of at most six quanta is

e^{−2.5}(1 + 2.5 + 3.125 + 2.604 + 1.628 + 0.814 + 0.339) = 0.986.

Adding seven quanta raises it to 0.996, so seven are needed to hold 99% of the weight. The number of ways to place at most seven quanta in 196 modes is the binomial coefficient of 203 over 7, or 2.5 × 10¹². An explicit list is out of reach. A final-state sum can also be organised as successive convolutions, one mode at a time. The comparison here is with the explicit list.

### (h) A spectrum in the near infrared

Take E_ZPL = 1.350 eV, or 918.4 nm, and σ = 1 meV. Let S(ε) have three parts, with energies in meV:

- an acoustic part proportional to ε[1 − (ε/75)²] below 75, with total weight 0.9;
- a resonance proportional to exp[−(ε − 37)²/(2·5²)], cut off below 0.1 and above 75, with total weight 1.2;
- an optical part proportional to (ε − 95)(118 − ε) between 95 and 118, with total weight 0.4.

Find the main features of the spectrum at 10 K and 300 K, holding E_ZPL, σ and S(ε) fixed.

**Solution.** The total Huang–Rhys factor is 0.9 + 1.2 + 0.4 = 2.5. The mean energy of the acoustic part is (2·75³/15)/(75²/4) = 40.0 meV. The other two means are 37 and 106.5 meV by symmetry, the effect of the cut-offs being negligible. The lower cut-off is needed in principle: a Gaussian tail that stays nonzero at ε = 0, however small, would make Λ infinite at finite temperature by the condition in part (e). Hence

κ₁ = 0.9·40.0 + 1.2·37 + 0.4·106.5 = 123.0 meV.

The mean of ε² is 75²/3 = 1875 meV² for the acoustic part, 37² + 5² = 1394 meV² for the resonance, and 106.5² + 23²/20 = 11369 meV² for the optical part. At low temperature this gives

κ₂ = 0.9·1875 + 1.2·1394 + 0.4·11369 = 7908 meV².

With σ² = 1 meV² added, the standard deviation of the line shape is 88.9 meV. The Fourier recipe gives the same value at 10 K and 98.9 meV at 300 K.

The zero-phonon weight e^{−Λ} is 8.2% at 10 K, close to e^{−2.5}. At 300 K the thermal factor 2n + 1 raises Λ to 4.27, and the weight falls to 1.4%.

The share of emitted photons is larger. The mean photon energy is 1350 − 123 = 1227 meV, so at 10 K

⟨E³⟩ ≈ 1227³ + 3·1227·88.93² = 1.876 × 10⁹ meV³.

The omitted κ₃ is at most 118κ₂, which is less than 0.1% of this value. The zero-phonon share is then

0.0820 · 1350³/(1.876 × 10⁹) = 10.8%.

The same calculation gives 1.8% at 300 K.

The normalised photon spectrum E³A/⟨E³⟩, in photons per eV, has these values:

- x = 0: 43.0 at 10 K and 10.1 at 300 K;
- x = 37 meV: 11.4 and 5.9;
- x = 74 meV: 6.6 and 5.2;
- x = 111 meV: 5.6 and 4.5;
- x = 148 meV: 4.2 and 3.5.

At x = 0 a Gaussian line of share 1.82% would have the height 0.0182/(√(2π)·0.001 eV) = 7.3 per eV at 300 K. The remaining 3 per eV or so belongs to the sideband, which continues under the line when thermal quanta can be removed. Integrating a measured spectrum over a window that holds the whole line, without subtracting this background, would therefore overstate the zero-phonon share at this temperature.

The sideband maximum beyond x = 10 meV lies at 1.313 eV at both temperatures, which is 37 meV below the zero-phonon line and coincides with the centre of the resonance. Plotted per unit wavelength, the maximum is at 944.3 nm, the same photon energy on the 0.25 meV grid.

The mode spacing deserves a trial. Halving δ to 0.25 meV changes the 300 K spectrum by at most 3 × 10⁻⁵ of its peak. A spacing of 6 meV at 10 K, with σ still 1 meV, gives errors of up to 127% of the sideband maximum. The reason is simple: a Gaussian that carries the weight of a 6 meV interval is 6/√(2π) = 2.4 times as high as the smooth density it replaces. The peaks of this comb are not features of the defect. A small supercell with few modes can produce the same effect.

### (i) What the model leaves out

Estimate how far the numbers move when the main assumptions are relaxed, and compare the example with a real defect.

**Solution.** Replace the lattice by one effective mode with S = 2.5 and energy 123.0/2.5 = 49.2 meV. The strengths below are trial values.

**Different frequencies.** Let the excited-state frequency be r = 0.95 times that of the ground state. In the dimensionless coordinate of the ground oscillator the displacement squared is 2S = 5. The lowest states are Gaussians with exponents −q²/2 and −r(q − √5)²/2, and their squared overlap is

[2√r/(1 + r)] exp[−5r/(1 + r)] = 0.0875.

This is 6.6% above e^{−2.5}, relative to that value. The figure belongs to a single mode. The factor 2√r/(1 + r), which is slightly below 1, occurs once for every mode that softens, so the increase is smaller when the same coupling is shared by many softened modes. It vanishes at about 200 such modes and becomes a decrease beyond that. Expanding the excited state numerically in 90 ground-state levels gives a line shape, zero-phonon line included, whose standard deviation is 2.6% larger at zero temperature. A transition that keeps m quanta has its photon energy shifted by m(r − 1)·49.2 meV. With a mean occupation of 0.196 at 300 K, the shift averaged over the thermal populations alone is −0.48 meV. The mean position of the emitted line would also need each m weighted by its overlap. Over the same populations the shifts are spread with a standard deviation of 0.05·49.2·√(0.196·1.196) = 1.2 meV, which is larger than the σ of part (h).

**A varying dipole.** Let d be multiplied by 1 + η(b + b†), with η = ±0.05. In the zero-phonon amplitude b acting on |0_e⟩ gives zero, while b† = a† − α and ⟨0_g|a† = 0. The amplitude is thus multiplied by 1 − ηα. The total strength is multiplied by 1 + η², so the weight changes by the factor

(1 − ηα)²/(1 + η²), with α = √2.5 = 1.58.

The change is −15% or +16%, depending on the sign of η. Among the zero-temperature changes estimated here, this is the largest.

**A nearby electronic level.** Let a second excited level lie 30 meV higher and be coupled to the first by 10 meV times b + b†, through a 49.2 meV mode that is itself undisplaced. To second order, the lowest state contains the upper level with probability [10/(30 + 49.2)]² = 1.6%, and numerical diagonalisation also gives 1.6%. If both levels radiate equally strongly and have the same displacements along the other modes, the zero-phonon weight in A falls by about this fraction of itself. The share of photons falls a little less, because the lost weight moves to lower photon energy, where E³ is smaller. Temperature has a greater effect. If the upper level is a doublet with the same vibrations, its population at 300 K is

2e^{−30/25.85}/(1 + 2e^{−30/25.85}) = 38.5%.

The 300 K spectrum above is then the contribution of one electronic level and not the whole emission.

**Comparison with a real case.** The example lies in the regime of the negatively charged silicon vacancy in 4H-SiC. One of its zero-phonon lines is near 1.35 eV, and its low-temperature zero-phonon share is roughly ten per cent or somewhat less. The phonon ranges are rough values for silicon carbide, but the shape of S(ε) is a model, so the 37 meV peak is no prediction for this defect. A broadening of 1 meV is far larger than the low-temperature linewidth of a good single centre. At room temperature the opposite limit applies: the model gives the zero-phonon line no width of its own, while changed frequencies and nearby levels broaden a real line as the crystal warms. The height of the line at 300 K in part (h) follows from the fixed σ and does not carry over to a real defect. At room temperature the assumption of a single emitting level is doubtful. With the trial splitting of 30 meV, more than a third of the excited population would lie outside the model. A quantitative spectrum needs calculated forces or displacements, the phonons of a large supercell, and the level splitting of the defect itself.
